# Residual Resistivity from Phase Shifts and the Friedel Sum Rule: a numerical check

```python
"""Residual resistivity of dilute point defects in a free-carrier metal.

Result under test:
    rho = 4 pi hbar n_i S / (n e^2 k_F),
    S   = sum_l (l+1) sin^2(delta_l - delta_(l+1)),
with the Friedel sum rule Z = (2/pi) sum_l (2l+1) delta_l.
n: carrier density, n_i: defect density, k_F: Fermi wavenumber,
delta_l: phase shifts at the Fermi energy, Z: carriers drawn in by a defect.
The defect potential is -Z exp(-q r)/r in atomic units (hartree, bohr),
acting on the carriers; q is found from the sum rule.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import spherical_jn, spherical_yn, eval_legendre, expit

hbar, e_charge = const.hbar, const.e
bohr = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]

# Round model parameters in the regime of a CoSi2-like film
carrier_density = 3.0e28       # m^-3
defect_density = 2.5e26        # m^-3
film_thickness = 50e-9         # m
temperature = 300.0            # K
phonon_coupling = 0.4          # rough transport coupling constant
heavy_mass = 1.5               # trial band mass / free mass
well_radius_nm = 0.15          # trial square-well radius

fermi_k_si = (3 * np.pi**2 * carrier_density) ** (1 / 3)
k_fermi = fermi_k_si * bohr
e_fermi = k_fermi**2 / 2
ell = np.arange(15)
weight = 2 * ell + 1


def match_phases(u, du, k, radius, sign):
    """Phase shifts from the outer logarithmic derivative, on one branch."""
    x = k * radius
    j, y = spherical_jn(ell, x), spherical_yn(ell, x)
    dj = j + x * spherical_jn(ell, x, derivative=True)
    dy = y + x * spherical_yn(ell, x, derivative=True)
    j, y = x * j, x * y
    delta = np.arctan((du * j - k * dj * u) / (du * y - k * dy * u))
    # Branch is 0..pi (attractive) or -pi..0 (repulsive), with a small
    # margin for rounding; the box count below checks this choice.
    return sign * ((sign * delta + 0.05) % np.pi - 0.05)


def yukawa_phases(charge, q, k, mass=1.0):
    r0, r1 = 0.01, max(20 / q, 10.0)
    a1 = -mass * charge / (ell + 1)
    a2 = (-2 * mass * charge * a1 + 2 * mass * charge * q - k**2) / (4 * ell + 6)
    u0 = r0 * (1 + a1 * r0 + a2 * r0**2)
    du0 = (ell + 1) + (ell + 2) * a1 * r0 + (ell + 3) * a2 * r0**2
    barrier = ell * (ell + 1.0)
    size = len(ell)

    def slope(r, y):
        g = barrier / r**2 - 2 * mass * charge * np.exp(-q * r) / r - k**2
        return np.concatenate((y[size:], g * y[:size]))

    sol = solve_ivp(slope, (r0, r1), np.concatenate((u0, du0)),
                    method="DOP853", rtol=1e-8, atol=1e-10, t_eval=[r1])
    assert sol.success
    end = sol.y[:, -1]
    return match_phases(end[:size], end[size:], k, r1, np.sign(charge))


def fit_screening(charge, mass=1.0):
    """Find q so that the phase shifts obey the Friedel sum rule."""
    sign, target = np.sign(charge), np.pi * abs(charge) / 2

    def excess(q):
        phases = yukawa_phases(charge, q, k_fermi, mass)
        return sign * np.sum(weight * phases) - target

    q_high = 3.0
    value = excess(q_high)
    assert value < 0
    while True:
        q_low = 0.85 * q_high
        new_value = excess(q_low)
        assert new_value > value      # monotonic in the screening
        if new_value > 0:
            break
        q_high, value = q_low, new_value
    q = brentq(excess, q_low, q_high, xtol=1e-7)
    return q, yukawa_phases(charge, q, k_fermi, mass)


def transport_sum(delta):
    following = np.append(delta[1:], 0.0)
    return np.sum((np.arange(len(delta)) + 1) * np.sin(delta - following)**2)


def resistivity(s_value):
    """Residual resistivity in ohm metre."""
    return (4 * np.pi * hbar * defect_density * s_value
            / (carrier_density * e_charge**2 * fermi_k_si))


cases = {z: fit_screening(z) for z in (1.0, -1.0, 2.0)}
q_main, delta_main = cases[1.0]
s_main = transport_sum(delta_main)
rho_main = resistivity(s_main)

# Test: collision operator acting on a p-like distortion, done on the sphere
mu_nodes, mu_weights = np.polynomial.legendre.leggauss(60)
phi = 2 * np.pi * np.arange(80) / 80
alpha = 0.7
cos_scatter = (np.cos(alpha) * mu_nodes[:, None] + np.sin(alpha)
               * np.sqrt(1 - mu_nodes[:, None]**2) * np.cos(phi))
for q_case, delta in cases.values():
    amplitude = sum((2 * l + 1) * np.exp(1j * delta[l]) * np.sin(delta[l])
                    * eval_legendre(l, cos_scatter) for l in ell) / k_fermi
    loss = np.sum(mu_weights[:, None] * abs(amplitude)**2
                  * (np.cos(alpha) - mu_nodes[:, None])) * 2 * np.pi / 80
    sigma_formula = 4 * np.pi / k_fermi**2 * transport_sum(delta)
    assert abs(loss / (np.cos(alpha) * sigma_formula) - 1) < 1e-8
    by_parts = np.sum((ell + 1)**2 * (delta - np.append(delta[1:], 0)))
    assert abs(by_parts - np.sum(weight * delta)) < 1e-9

# Test: current integral in atomic units against the SI resistivity formula
sigma_main = 4 * np.pi / k_fermi**2 * s_main
tau_au = 1 / (defect_density * bohr**3 * k_fermi * sigma_main)
narrow = 1e-3 * e_fermi
k_grid = np.linspace(0.97, 1.03, 6001) * k_fermi
occupation = expit((e_fermi - k_grid**2 / 2) / narrow)
integrand = k_grid**4 * occupation * (1 - occupation) / narrow
current = np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(k_grid))
rho_current = 3 * np.pi**2 / (tau_au * current) * hbar * bohr / e_charge**2
assert abs(rho_current / rho_main - 1) < 1e-4

# Test: carriers displaced by the defect, counted from levels in a large box.
# Thermal smoothing removes the level steps; grid and smoothing errors < 0.02.
step, box_radius, smooth = 0.05, 150.0, 0.005
r_box = step * np.arange(1, int(round(box_radius / step)))
hopping = np.full(len(r_box) - 1, -0.5 / step**2)


def smoothed_count(l, potential):
    diagonal = 1 / step**2 + l * (l + 1) / (2 * r_box**2) + potential
    levels = eigh_tridiagonal(diagonal, hopping, eigvals_only=True, select="v",
                              select_range=(-10.0, e_fermi + 30 * smooth))
    return np.sum(expit((e_fermi - levels) / smooth))


free_count = np.array([smoothed_count(l, 0.0) for l in ell])
box_total, box_delta0 = {}, {}
for z, (q_case, delta) in cases.items():
    potential = -z * np.exp(-q_case * r_box) / r_box
    gain = np.array([smoothed_count(l, potential) for l in ell]) - free_count
    box_total[z] = 2 * np.sum(weight * gain)
    box_delta0[z] = np.pi * gain[0]
    assert abs(box_total[z] - z) < 0.02
    assert np.max(abs(np.pi * gain - delta)) < 0.02

# Test: weak defects give Thomas-Fermi screening and Born scattering
q_tf = np.sqrt(4 * k_fermi / np.pi)


def born_sum(charge, q):
    """S-equivalent of the Born transport cross-section, by quadrature."""
    def integrand_born(c):
        return (2 * charge / (q**2 + 2 * k_fermi**2 * (1 - c)))**2 * (1 - c)
    return k_fermi**2 / 2 * quad(integrand_born, -1, 1)[0]


weak_charge = 0.01
q_weak, delta_weak = fit_screening(weak_charge)
assert abs(q_weak / q_tf - 1) < 0.02
born_ratio_weak = transport_sum(delta_weak) / born_sum(weak_charge, q_weak)
assert abs(born_ratio_weak - 1) < 0.05

# Test: smallest S allowed by the sum rule for small differences, l <= 2
small_z, top_l = 0.1, 2
target_small = np.pi * small_z / 2
order = np.arange(1, top_l + 2)
best = minimize(lambda a: np.sum(order * np.sin(a)**2) / target_small**2,
                [target_small, 0, 0], method="SLSQP",
                constraints={"type": "eq", "fun":
                             lambda a: np.sum(order**2 * a) / target_small - 1},
                options={"ftol": 1e-12, "maxiter": 300})
s_bound = (np.pi * small_z / ((top_l + 1) * (top_l + 2)))**2
s_search = best.fun * target_small**2
assert best.success and abs(s_search / s_bound - 1) < 0.01

# Freedom left by the sum rule for Z = 1 with non-negative s and p phases
p_phase = np.linspace(0, np.pi / 6, 2001)
s_family = np.array([transport_sum(np.array([np.pi / 2 - 3 * p, p]))
                     for p in p_phase])

# Neglected effect: shape of the potential (square well, same sum rule)
well_radius = well_radius_nm * 1e-9 / bohr


def well_phases(depth):
    k_in = np.sqrt(k_fermi**2 + 2 * depth)
    x = k_in * well_radius
    j = spherical_jn(ell, x)
    du = k_in * (j + x * spherical_jn(ell, x, derivative=True))
    return match_phases(x * j, du, k_fermi, well_radius, 1.0)


def well_excess(depth):
    return np.sum(weight * well_phases(depth)) - np.pi / 2


depth_high = 0.02
while well_excess(depth_high) < 0:
    depth_high += 0.02
    assert depth_high < 3
well_depth = brentq(well_excess, depth_high - 0.02, depth_high)
s_well = transport_sum(well_phases(well_depth))

# Neglected effects: band mass and a ten per cent change of Z
q_heavy, delta_heavy = fit_screening(1.0, heavy_mass)
q_relaxed, delta_relaxed = fit_screening(0.9)

# Neglected effect: thermal smearing at fixed carrier density
thermal = const.k * temperature / e_charge / hartree_eV


def energy_weight(energy):
    phases = yukawa_phases(1.0, q_main, np.sqrt(2 * energy))
    return energy**2 / transport_sum(phases)


d_e = 0.05 * e_fermi
g_minus, g_zero, g_plus = [energy_weight(e_fermi + s * d_e) for s in (-1, 0, 1)]
first = (g_plus - g_minus) / (2 * d_e)
second = (g_plus - 2 * g_zero + g_minus) / d_e**2
smearing = (-np.pi**2 / 6 * thermal**2
            * (second - first / (2 * e_fermi)) / g_zero)

# Neglected effects: phonons, diffuse film surfaces, defect interference.
# The phonon rate is the high-temperature limit; below the Debye temperature,
# as in a stiff silicide at room temperature, it is somewhat too high.
rho_phonon = (const.m_e / (carrier_density * e_charge**2)
              * 2 * np.pi * phonon_coupling * const.k * temperature / hbar)
free_path = hbar * fermi_k_si / (carrier_density * e_charge**2 * rho_main)
kappa = film_thickness / free_path
film_conductance = 1.5 * quad(
    lambda m: (1 - m**2) * (1 - m / kappa * (1 - np.exp(-kappa / m))), 0, 1)[0]
film_direct = 1.5 * dblquad(
    lambda s, m: (1 - m**2) * (1 - np.exp(-kappa * s / m)), 0, 1, 0, 1,
    epsabs=1e-6, epsrel=1e-6)[0]
assert abs(film_direct - film_conductance) < 1e-4

to_uohm_cm = 1e8
per_nm = 1e-9 / bohr
print(f"carrier density: {carrier_density*1e-6:.2e} cm^-3")
print(f"defect density: {defect_density*1e-6:.2e} cm^-3")
print(f"Fermi wavenumber: {fermi_k_si*1e-9:.3f} nm^-1")
print(f"Fermi energy, free mass: {e_fermi*hartree_eV:.3f} eV")
print(f"resistivity for S=1: {resistivity(1)*to_uohm_cm:.3f} uohm cm")
print(f"Thomas-Fermi q: {q_tf*per_nm:.3f} nm^-1")
for z, (q_case, delta) in cases.items():
    s_case = transport_sum(delta)
    print(f"Z={z:+.0f}: fitted q: {q_case*per_nm:.3f} nm^-1")
    print(f"Z={z:+.0f}: delta_0..4 (rad):",
          " ".join(f"{d:.4f}" for d in delta[:5]))
    print(f"Z={z:+.0f}: S: {s_case:.4f} (no unit)")
    print(f"Z={z:+.0f}: resistivity: {resistivity(s_case)*to_uohm_cm:.3f} uohm cm")
    print(f"Z={z:+.0f}: carriers counted in box: {box_total[z]:.4f}")
    print(f"Z={z:+.0f}: delta_0 from box count: {box_delta0[z]:.4f} rad")
print(f"Z=+1: transport cross-section: {sigma_main*(bohr*1e9)**2:.5f} nm^2")
print(f"Z=+1: relaxation time: {free_path*const.m_e/(hbar*fermi_k_si)*1e15:.2f} fs")
print(f"Z=+1: mean free path: {free_path*1e9:.2f} nm")
print(f"Z=+1: Born resistivity, same q: "
      f"{resistivity(born_sum(1, q_main))*to_uohm_cm:.3f} uohm cm")
print(f"Z=0.01: fitted q / Thomas-Fermi q: {q_weak/q_tf:.4f}")
print(f"Z=0.01: S / Born S: {born_ratio_weak:.4f}")
print(f"Z=0.1, l<=2: least S, search: {s_search:.4e}")
print(f"Z=0.1, l<=2: least S, formula: {s_bound:.4e}")
print(f"Z=1, s and p only: S from {s_family.min():.4f} to {s_family.max():.4f}")
print(f"square well: radius {well_radius_nm:.2f} nm, "
      f"depth {well_depth*hartree_eV:.3f} eV")
print(f"square well: resistivity: {resistivity(s_well)*to_uohm_cm:.3f} uohm cm")
print(f"band mass {heavy_mass:.1f} m_e: resistivity: "
      f"{resistivity(transport_sum(delta_heavy))*to_uohm_cm:.3f} uohm cm")
print(f"Z=0.9: resistivity: "
      f"{resistivity(transport_sum(delta_relaxed))*to_uohm_cm:.3f} uohm cm")
print(f"smearing at {temperature:.0f} K: relative change: {smearing:.2e}")
print(f"phonon coupling (rough input): {phonon_coupling:.2f}")
print(f"phonon resistivity at {temperature:.0f} K: "
      f"{rho_phonon*to_uohm_cm:.2f} uohm cm")
print(f"film thickness: {film_thickness*1e9:.0f} nm")
print(f"diffuse film: resistivity / bulk: {1/film_conductance:.3f}")
print(f"interference scale 1/(k_F l): {1/(fermi_k_si*free_path):.2e}")
print(f"mean defect spacing: {defect_density**(-1/3)*1e9:.2f} nm")
print(f"Z=+1 screening length: {1/(q_main*per_nm):.4f} nm")
print("PASS")
```

Running it gives:

```
carrier density: 3.00e+22 cm^-3
defect density: 2.50e+20 cm^-3
Fermi wavenumber: 9.613 nm^-1
Fermi energy, free mass: 3.521 eV
resistivity for S=1: 4.475 uohm cm
Thomas-Fermi q: 15.208 nm^-1
Z=+1: fitted q: 20.763 nm^-1
Z=+1: delta_0..4 (rad): 1.3050 0.0726 0.0079 0.0010 0.0001
Z=+1: S: 0.8983 (no unit)
Z=+1: resistivity: 4.020 uohm cm
Z=+1: carriers counted in box: 0.9974
Z=+1: delta_0 from box count: 1.3005 rad
Z=-1: fitted q: 12.903 nm^-1
Z=-1: delta_0..4 (rad): -0.6724 -0.1805 -0.0467 -0.0119 -0.0031
Z=-1: S: 0.2626 (no unit)
Z=-1: resistivity: 1.175 uohm cm
Z=-1: carriers counted in box: -0.9999
Z=-1: delta_0 from box count: -0.6723 rad
Z=+2: fitted q: 21.241 nm^-1
Z=+2: delta_0..4 (rad): 2.5589 0.1647 0.0147 0.0018 0.0002
Z=+2: S: 0.5071 (no unit)
Z=+2: resistivity: 2.270 uohm cm
Z=+2: carriers counted in box: 1.9990
Z=+2: delta_0 from box count: 2.5563 rad
Z=+1: transport cross-section: 0.12216 nm^2
Z=+1: relaxation time: 29.42 fs
Z=+1: mean free path: 32.74 nm
Z=+1: Born resistivity, same q: 1.362 uohm cm
Z=0.01: fitted q / Thomas-Fermi q: 1.0024
Z=0.01: S / Born S: 1.0155
Z=0.1, l<=2: least S, search: 6.8536e-04
Z=0.1, l<=2: least S, formula: 6.8539e-04
Z=1, s and p only: S from 0.2640 to 1.0000
square well: radius 0.15 nm, depth 4.469 eV
square well: resistivity: 2.320 uohm cm
band mass 1.5 m_e: resistivity: 4.414 uohm cm
Z=0.9: resistivity: 3.521 uohm cm
smearing at 300 K: relative change: -1.49e-04
phonon coupling (rough input): 0.40
phonon resistivity at 300 K: 11.68 uohm cm
film thickness: 50 nm
diffuse film: resistivity / bulk: 1.296
interference scale 1/(k_F l): 3.18e-03
mean defect spacing: 1.59 nm
Z=+1 screening length: 0.0482 nm
PASS
```
